# Appendix. Selection rule, warping order and limiting regimes of the $E\otimes e$ problem on an $n$-fold axis

## A.1 Selection rule

The reference geometry has point group $C_{nv}$ or $D_{nh}$ with $n\ge3$, and spin is omitted. One electronic doublet $E_s$ interacts with one vibrational doublet $e_t$, where $0<s,t<n/2$. In $D_{nh}$ the mode is taken to be even under the horizontal mirror, as is every product of two partners of $E_s$. The electronic basis $|\pm\rangle$ does not depend on the nuclear coordinates, which are written $Q_\pm=Qe^{\pm i\phi}$.

Let $R$ be the rotation by $\alpha=2\pi/n$, with the convention $R|\pm\rangle=e^{\mp is\alpha}|\pm\rangle$ and $Q_\pm\to e^{\pm it\alpha}Q_\pm$. The electronic Hamiltonian obeys $H_{\rm el}(RQ)=RH_{\rm el}(Q)R^{-1}$. Its off-diagonal element $W=\langle-|H_{\rm el}|+\rangle$ therefore acquires the factor $e^{2is\alpha}$, and a monomial $Q_+^aQ_-^b$ can occur in $W$ when

$$(a-b)\,t\equiv 2s \pmod n. \tag{A1}$$

Time reversal exchanges $|+\rangle$ and $|-\rangle$ and makes the two diagonal elements equal. A vertical mirror exchanges them while sending $\phi\to-\phi$, and makes the coefficients in $W$ real.

Setting $a+b=1$ gives the condition for linear coupling,

$$2s\equiv\pm t \pmod n. \tag{A2}$$

If the lower sign holds, we interchange the names $Q_+$ and $Q_-$, so that the linear term is $Q_+$ in both cases. Condition (A1) then reads $(a-b-1)t\equiv0 \pmod n$, or

$$a-b\equiv1 \pmod N,\qquad N=\frac{n}{\gcd(n,t)}\ge3. \tag{A3}$$

The terms with $a-b=1$ have the form $Q^{2r}Q_+$ and leave $|W|$ independent of $\phi$. The lowest of the other terms has $a-b=1-N$ and is $Q_-^{N-1}$. Its interference with $Q_+$ varies as $\cos N\phi$. Single-mode warping thus first enters the coupling at order

$$p=N-1.$$

The diagonal elements require $a-b\equiv0\pmod N$, so their first angle-dependent term, $Q^N\cos N\phi$, is one order higher.

| $n$ | $s$ | Linearly active mode | $N$ | $p$ | Warping |
|---|---|---|---|---|---|
| 3 | 1 | $e_1$ | 3 | 2 | $\cos3\phi$ |
| 4 | 1 | $b_1+b_2$ | – | – | see below |
| 5 | 1 | $e_2$ | 5 | 4 | $\cos5\phi$ |
| 5 | 2 | $e_1$ | 5 | 4 | $\cos5\phi$ |
| 6 | 1, 2 | $e_2$ | 3 | 2 | $\cos3\phi$ |

For $4s=n$, which includes the doublet of a fourfold axis, (A2) has no solution with $0<t<n/2$. Here $W$ changes sign under $R$ and couples to two nondegenerate coordinates, $X$ of type $b_1$ and $Y$ of type $b_2$, as $W=F_1X+iF_2Y$. With force constants $K_1$ and $K_2$, the lower sheet has stationary points on the two axes, at depths $F_1^2/2K_1$ and $F_2^2/2K_2$. Symmetry does not relate these depths, so the anisotropy is present already with linear coupling.

## A.2 Dimensional analysis

The model consists of a harmonic mode of mass $M$ and force constant $K$, with $W=FQ_++GQ_-^{N-1}$. All other anharmonic and coupling terms are set to zero. The five quantities $M,K,F,G,\hbar$ involve three dimensions and form two independent dimensionless groups. With $\omega=\sqrt{K/M}$ and $\ell=\sqrt{\hbar/M\omega}$, so that $\hbar\omega=K\ell^2$, we choose

$$k=\frac{F}{K\ell},\qquad g=\frac{G\ell^{N-3}}{K}.$$

Energies are measured in units of $\hbar\omega$ from the central degeneracy, and $\rho=Q/\ell$. In the basis $(|+\rangle,|-\rangle)$,

$$H=-\tfrac12\nabla^2+\tfrac12\rho^2+\begin{pmatrix}0&W^*\\W&0\end{pmatrix},\qquad W=k\rho e^{i\phi}+g\rho^{N-1}e^{-i(N-1)\phi}. \tag{A4}$$

A change of basis phase reverses the sign of $W$. A shift of $\phi$ by $\pi/N$, combined with another phase change, reverses the sign of $g$ alone. We may therefore take $k,g\ge0$.

At $g=0$ the lower sheet $\rho^2/2-k\rho$ has a circular trough of radius $k$ and depth $E_{\rm JT}=k^2/2$. The ratio of the warping term to the linear term in this trough is

$$\varepsilon=gk^{N-3}=\frac{GF^{N-3}}{K^{N-2}}.$$

It contains neither $M$ nor $\hbar$, so $\varepsilon$ fixes the shape of the surface and $k$ fixes its size relative to the zero-point motion. On a fixed surface $\ell\propto M^{-1/4}$, which gives

$$k\propto M^{1/4},\qquad g\propto M^{(3-N)/4},\qquad \varepsilon\propto M^0.$$

For $N=3$ we have $\varepsilon=g$, and the lower sheet confines the motion when $g<1/2$. For $N\ge4$ the truncated lower sheet is unbounded at large $\rho$, and the results below refer to the expansion in $g$ about the unwarped problem.

At $g=0$, $H$ commutes with $J=-i\partial_\phi+\sigma_z/2$, where $\sigma_z$ is the Pauli matrix. The eigenvalues $j$ are half-odd integers. The warping term changes $j$ by $\pm N$, so **$j$ remains conserved modulo $N$**. Time reversal pairs $j$ with $-j$, and a pair can split when $2j\equiv0\pmod N$. This requires odd $N$. The first pair to split is $j=\pm3/2$ for $n=3$ and $6$, and $j=\pm5/2$ for $n=5$.

## A.3 The static surface: small and large $\varepsilon$

The adiabatic sheets of (A4) are

$$U_\pm=\tfrac12\rho^2\pm\sqrt{k^2\rho^2+g^2\rho^{2N-2}+2kg\rho^N\cos N\phi}.$$

**Small $\varepsilon$.** Put $\rho=kx$. Near the trough, on the rays $\cos N\phi=\pm1$, the lower sheet is $U_-/k^2=x^2/2-x\mp\varepsilon x^p$. Its stationary point lies at $x=1\pm p\varepsilon+O(\varepsilon^2)$, where

$$\frac{U_-}{k^2}=-\frac12\mp\varepsilon-\frac{p^2}{2}\varepsilon^2\mp\frac{p^3(p-1)}{2}\varepsilon^3+\dots$$

The upper signs give $N$ minima and the lower signs give $N$ saddles. The even orders cancel in their difference, the pseudorotation barrier:

$$B=2\varepsilon k^2\left[1+\tfrac12p^3(p-1)\varepsilon^2+O(\varepsilon^4)\right]. \tag{A5}$$

To leading order $B=2gk^{N-1}$. At fixed $g$ it grows as $k^2$ on a threefold or sixfold axis and as $k^4$ on a fivefold axis.

**Finite $g$ for $N=3$.** The radial problem is now quadratic. The minima and saddles lie at $\rho=k/(1\mp2g)$, with energies $-k^2/[2(1\mp2g)]$, and

$$B=\frac{2gk^2}{1-4g^2}. \tag{A6}$$

As $g\to1/2$, the radius and depth of the minima diverge as $(1-2g)^{-1}$, while the saddle energy tends to $-k^2/4$. We place the crossover from a warped trough to separate wells at $B=E_{\rm JT}$, which gives $g=(\sqrt2-1)/2$, or 0.207.

**Further intersections.** Besides the origin, $W$ vanishes at $N$ points with $\cos N\phi=-1$ and

$$\rho_c=(k/g)^{1/(N-2)}=k\,\varepsilon^{-1/(N-2)}.$$

The lower eigenvector is $(1,-e^{i\arg W})/\sqrt2$, so the geometric phase of a circuit is $\pi$ times the winding number of $W$, modulo $2\pi$. On a circle with $\rho<\rho_c$ the linear term dominates and the winding number is $1$. For $\rho>\rho_c$ it is $1-N$, and for odd $N$ the sign change of the electronic state disappears. For $N=3$ the saddles lie inside $\rho_c=k/g$ throughout $0<g<1/2$. A circuit through the minima and saddles then has the phase $\pi$.

## A.4 Linear coupling: small and large $k$

In this section $g=0$, $j>0$, and $E_j$ denotes the lowest level of given $j$.

**Small $k$.** In terms of circular oscillator quanta, $\rho e^{i\phi}=a_+^\dagger+a_-$. With $m=j-1/2$, the coupling generates the chain of states $(n_+,n_-)=(m,0),(m+1,0),(m+1,1),(m+2,1),\dots$, which alternate between $|+\rangle$ and $|-\rangle$. Numbering them $i=0,1,2,\dots$ gives a tridiagonal matrix,

$$H_{ii}=j+\tfrac12+i,\qquad H_{i,i+1}=kb_i,\qquad b_i^2=\begin{cases}j+(i+1)/2,& i\text{ even},\\ (i+1)/2,& i\text{ odd}.\end{cases} \tag{A7}$$

The second-order shift of the first state is $-k^2b_0^2$, and its fourth-order shift is $k^4(b_0^4-b_0^2b_1^2/2)$. Since $b_0^2=j+1/2$ and $b_1^2=1$,

$$E_j=\left(j+\tfrac12\right)\left[1-k^2+jk^4+O(k^6)\right], \tag{A8}$$

for $(j+1/2)k^2\ll1$. The ground level is lowered by $k^2=2E_{\rm JT}$ at leading order.

**Large $k$.** Write the two components of the wavefunction as $f_1(\rho)e^{i(j-1/2)\phi}/\sqrt{2\pi\rho}$ and $f_2(\rho)e^{i(j+1/2)\phi}/\sqrt{2\pi\rho}$. The radial Hamiltonian acting on $(f_1,f_2)$ is

$$H_j=-\tfrac12\partial_\rho^2+\tfrac12\rho^2+\frac{j^2}{2\rho^2}+k\rho\,\sigma_x-\frac{j}{2\rho^2}\sigma_z. \tag{A9}$$

The lower sheet has $\sigma_x=-1$, and the last term is the non-adiabatic coupling to the upper sheet. With $\rho=k+y$, the zeroth-order problem is an oscillator of energy $-k^2/2+1/2$, with $\langle y^2\rangle=1/2$ and $\langle y^4\rangle=3/4$. Three contributions follow through order $k^{-6}$:

- The average of $j^2/2(k+y)^2$ is $j^2/2k^2+3j^2/4k^4+15j^2/8k^6$.
- Its linear part, $-j^2y/k^3$, stretches the trough and gives $-j^4/2k^6$ in second order.
- The non-adiabatic element $j/2k^2$, acting across the vertical gap $2k^2$, gives $-j^2/8k^6$.

Their sum is the asymptotic series

$$E_j=-\frac{k^2}{2}+\frac12+\frac{j^2}{2k^2}+\frac{3j^2}{4k^4}+\frac{j^2(7-2j^2)}{4k^6}+O(k^{-8}), \tag{A10}$$

for $k\gg1$ and $j\ll k^2$. The non-adiabatic shift is $1/4k^4$ times the rotational energy $j^2/2k^2$, so its relative size falls as $1/M$.

**Crossover.** The leading forms of the ground energy, $1-k^2$ and $(1-k^2)/2$, meet at $k=1$. At this point the trough radius equals the oscillator length and $E_{\rm JT}=1/2$. The gap $\Delta=E_{3/2}-E_{1/2}$ changes there from a vibrational quantum to a rotational spacing:

$$\Delta\simeq1-k^2+\tfrac52k^4\quad(k\ll1),\qquad \Delta\simeq k^{-2}+\tfrac32k^{-4}+k^{-6}\quad(k\gg1). \tag{A11}$$

## A.5 Warping as a perturbation

For odd $N$ the levels $j=\pm N/2$ are coupled in first order. By (A9), reversing $j$ interchanges $f_1$ and $f_2$. The doublet therefore splits into two singlets separated by

$$\delta=2g\int_0^\infty f_1^2\,\rho^{N-1}\,d\rho, \tag{A12}$$

where $f_1$ belongs to $j=N/2$ and $\int(f_1^2+f_2^2)\,d\rho=1$.

**Small $k$.** As $k\to0$, $f_2$ vanishes and $f_1^2\propto\rho^Ne^{-\rho^2}$. Hence $\delta\to2g\,(N-1)!/[(N-1)/2]!$, which is $4g$ for $N=3$ and $24g$ for $N=5$. For $N=3$ the chain (A7) has amplitudes $c_0\simeq1-k^2$, $c_1\simeq-\sqrt2k$ and $c_2\simeq k^2/\sqrt2$. The states $i=0$ and $2$ make up $f_1$, with matrix elements $(\rho^2)_{00}=2$ and $(\rho^2)_{02}=\sqrt2$. The integral in (A12) is thus $2c_0^2+2\sqrt2c_0c_2\simeq2-2k^2$.

**Large $k$.** The component $f_1$ carries the weight $1/2+O(k^{-4})$ and is concentrated at $\rho\simeq k$, so $\delta\to gk^{N-1}=B/2$. For $N=3$, $\langle\rho^2\rangle=k^2+1/2+O(k^{-2})$, and the two limits are

$$\delta=4g\left[1-k^2+O(k^4)\right],\qquad \delta=g\left[k^2+\tfrac12+O(k^{-2})\right]. \tag{A13}$$

The ratio $\delta/g$ first falls and finally rises with $k$, and so has a minimum at intermediate coupling.

**Crossovers with both couplings small.** The warping term connects the oscillator ground state to a state with $N-1$ quanta, with squared matrix element $g^2(N-1)!$. To second order the ground energy is

$$E_{1/2}=1-k^2-(N-2)!\,g^2.$$

For $N=3$ the two shifts are equal at $g=k$, where $\rho_c=1$ and the outer intersections reach the zero-point region.

For $N=3$, the one-quantum level responds at smaller $g$. Its $j=\pm1/2$ doublet has the second-order shift $k^2(b_0^2-b_1^2)=0$ and stays at energy $2$, while its singlets lie at $2-2k^2\pm2g$. At this order the upper singlet crosses the doublet at $g=k^2$.

## A.6 From free pseudorotation to tunnelling

Take $k\to\infty$ with $\varepsilon k^4$ fixed. The barrier and the rotational energy are then both of order $k^{-2}$, whereas the radial quantum is $1$ and the gap between the sheets is $2k^2$. Projection on the radial ground state of the lower sheet gives, at order $k^{-2}$ and apart from a constant,

$$H_{\rm rot}=-\frac{1}{2k^2}\partial_\phi^2-\varepsilon k^2\cos N\phi. \tag{A14}$$

The wavefunctions are sums of $e^{ij\phi}$ with half-odd $j$ and change sign after one circuit. The substitutions $z=N\phi/2$ and $E=N^2\lambda/8k^2$ turn (A14) into Mathieu's equation,

$$\psi''+(\lambda+2q\cos2z)\psi=0,\qquad q=\frac{4\varepsilon k^4}{N^2}=\frac{4gk^{N+1}}{N^2}, \tag{A15}$$

with Floquet exponent $\nu=2j/N$. In the basis $e^{i(\nu+2r)z}$, with integer $r$, the diagonal elements are $(\nu+2r)^2$ and neighbouring states are coupled by $-q$.

**Small $q$.** Perturbation theory gives $\lambda=\nu^2-q^2/[2(1-\nu^2)]$ for $|\nu|<1$, and $\lambda=1\mp q-q^2/8$ for $\nu=1$. For $N=3$ the gap between the ground doublet ($\nu=\pm1/3$) and the lower singlet ($\nu=1$) is

$$\Delta_t=\frac{9}{8k^2}\left[\frac89-q+\frac{7}{16}q^2+O(q^3)\right]. \tag{A16}$$

At $q=0$ this is the rotational spacing $k^{-2}$ of (A11).

**Large $q$.** Each well has the angular vibrational quantum $\Omega=N\sqrt\varepsilon$. The tunnelling action between adjacent wells is $\int_0^\pi\sqrt{2q(1-\cos2z)}\,dz=4\sqrt q$. Nearest-neighbour tunnelling produces the band $\lambda=\bar\lambda-(w/2)\cos\pi\nu$, whose width follows from the standard asymptotic formula for Mathieu characteristic values:

$$w=32\sqrt{2/\pi}\;q^{3/4}e^{-4\sqrt q}\left[1-\frac{7}{32\sqrt q}+O(q^{-1})\right].$$

The sign change excludes $\nu=0$, so the lowest level is again the doublet $\nu=\pm1/N$. For $N=3$ the singlet lies $3w/4$ above it in $\lambda$, and

$$\Delta_t\simeq\frac{27}{k^2}\sqrt{\frac2\pi}\;q^{3/4}e^{-4\sqrt q}\left[1-\frac{7}{32\sqrt q}\right]. \tag{A17}$$

**Crossover.** The barrier and the angular quantum satisfy $B/\Omega=\sqrt q$. We define the onset of localisation by $q=1$, that is,

$$\varepsilon_\times=\frac{N^2}{4k^4},\qquad g_\times=\frac{N^2}{4k^{N+1}}. \tag{A18}$$

At large $k$ the motion therefore localises while the surface is still weakly warped, $\varepsilon_\times\ll1$. At equal $k$ and $\varepsilon$, a fivefold axis has the same leading barrier as a sixfold axis, but its $q$ is smaller by the factor $9/25$. On a fixed surface $q\propto M$, and the tunnelling exponent grows as $\sqrt M$.

## A.7 A model of the benzene cation

For the $^2E_{1g}$ state on a $D_{6h}$ frame, $n=6$ and $s=1$. Condition (A2) selects $t=2$, and evenness under the horizontal mirror selects $e_{2g}$. The radial displacements of a ring of six atoms contain one such pair, and so do the tangential displacements. The carbon and hydrogen rings together thus supply four $e_{2g}$ modes. Each has $N=3$, quadratic warping as $\cos3\phi$, and $j$ conserved modulo 3.

We treat one $e_{2g}$ mode at a time. The assumed parameters are a quantum $\hbar\omega$ of 75 meV, a mass of 6 amu, a warping constant $g$ of 0.02, and the four values of $k$ in the table. The results are those of this model, and the columns are not assigned to the four modes of the real ion. The oscillator length is 0.0964 Å.

The barrier comes from (A6) and $q$ from (A15). The gap $\Delta$ at $g=0$ and the first-order splitting $\delta$ of (A12) come from the chain (A7) with 64 states.

| Assumed $k$ | 0.2 | 1 | 2 | 4 |
|---|---|---|---|---|
| Trough radius $k\ell$ (Å) | 0.0193 | 0.0964 | 0.193 | 0.386 |
| $E_{\rm JT}$ (meV) | 1.50 | 37.5 | 150 | 600 |
| $B$ (meV) | 0.120 | 3.00 | 12.0 | 48.1 |
| $\Delta$ (meV) | 72.3 | 45.8 | 21.5 | 5.13 |
| $\delta$ (meV) | 5.81 | 5.90 | 8.96 | 25.3 |
| $q$ | 1.42 × 10⁻⁵ | 0.00889 | 0.142 | 2.28 |

In the first column the small-$k$ series (A11) gives 72.3 meV for $\Delta$, and in the last column the large-$k$ series gives 5.15 meV. Both agree with the chain to within one percent. At $k=1$ the two truncated series give $5/2$ and $7/2$ in units of $\hbar\omega$, against 0.611 from the chain, so the crossover requires the diagonalisation. For that column, diagonalising the full Hamiltonian (A4) with up to five quanta in each circular mode gives a singlet splitting of 5.90 meV, compared with the first-order value of 5.90 meV.

The last column has $q>1$. There the rotor (A14) has a free spacing $\hbar\omega/k^2$ of 4.69 meV, which the warping reduces to a tunnelling gap $\Delta_t$ of 0.380 meV. The asymptotic form (A17) gives 0.383 meV. Doubling the mass on the same surface halves the rotational energy scale and doubles $q$, and the rotor gap becomes 0.0276 meV.

In all four columns the outer intersections lie at $(1-2g)/g$ times the radius of the minima, a factor of 48. At the assumed $g$, increasing $k$ takes the model through four crossovers:

| Condition | Change | $k$ | $E_{\rm JT}$ (meV) |
|---|---|---|---|
| $k=g$ | Linear coupling overtakes warping in the ground-level shift | 0.02 | 0.0150 |
| $k=\sqrt g$ | The upper one-quantum singlet falls below the $j=\pm1/2$ doublet | 0.141 | 0.750 |
| $k=1$ | Vibration turns into pseudorotation in a trough | 1 | 37.5 |
| $k=(9/4g)^{1/4}$ | Pseudorotation turns into tunnelling among three wells | 3.26 | 398 |